# Screening of perpendicular magnetic fields by an ultrathin superconducting film: a numerical check

```python
"""Pearl screening of a thin superconducting film.

Result under test: a film of thickness d << L (L = London depth) passes the
fraction S(q) = P q / (1 + P q) of a perpendicular field of in-plane
wavenumber q, with Pearl length P = 2 L^2 / d. A vortex in the film has
  B_z(r) = Phi0/(2 pi P^2) [1/x - G(x)],   K(r) = Phi0 F(x)/(pi mu0 P^2),
  x = r/P, G(x) = int_0^inf exp(-s)/sqrt(s^2+x^2) ds, F = -dG/dx,
where K is the sheet current and Phi0 the flux quantum.
Tests use reduced units (mu0 = Phi0 = 1); the example uses SI.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import struve, yv, j0, ellipkm1, ellipe


def slab_transmission(q, d, L):
    """Field below a slab of any thickness / applied field at that point."""
    Q = np.sqrt(q**2 + 1 / L**2)
    inverse = np.exp(-q * d) * (np.cosh(Q * d)
                                + 0.5 * (q / Q + Q / q) * np.sinh(Q * d))
    return 1 / inverse


def thin_transmission(q, P):
    return P * q / (1 + P * q)


def G(x):
    return np.pi / 2 * (struve(0, x) - yv(0, x))


def F(x):
    return np.pi / 2 * (struve(1, x) - yv(1, x)) - 1


def loop_potential(r, a):
    """Azimuthal vector potential at radius r, in the plane of a loop of
    radius a with unit current (mu0 = 1)."""
    p = ((r - a) / (r + a))**2          # complementary elliptic parameter
    m = 1 - p
    return (a + r) / (2 * np.pi * r) * ((1 - m / 2) * ellipkm1(p) - ellipe(m))


# --- Slab formula against an integral equation for the volume current ---
def slab_by_currents(q, d, L, n=600):
    h = d / n
    z = -d + h * (np.arange(n) + 0.5)
    kernel = np.exp(-q * np.abs(z[:, None] - z[None, :])) * h / (2 * q * L**2)
    A = np.linalg.solve(np.eye(n) + kernel, np.exp(q * z))
    z_below = -d - 0.3
    self_field = np.sum(np.exp(-q * (z - z_below)) * A) * h / (2 * q * L**2)
    return 1 - self_field / np.exp(q * z_below)


for q, d, L in [(0.7, 0.5, 1.0), (0.2, 3.0, 1.0), (2.0, 0.1, 0.6)]:
    assert abs(slab_by_currents(q, d, L) / slab_transmission(q, d, L) - 1) < 1e-4

# --- Thin-film limit: correction positive and largest as q -> 0 ---
for a in (0.0125, 0.1, 0.5):            # a = d/L, with d = 1
    u = np.geomspace(1e-3, 5, 80)       # u = q d
    pearl = 2 / a**2
    excess = (1 / slab_transmission(u, 1.0, 1 / a) - 1) * pearl * u - 1
    bound = np.sinh(a) / a - 1
    assert np.all(excess > -1e-9) and np.all(excess < bound + 1e-9)
    assert abs(excess[0] / bound - 1) < 0.01
    assert abs(bound / (a**2 / 6) - 1) < 0.02

# --- Closed forms of G and F against their defining integrals ---
for x in (0.2, 1.0, 5.0):
    g_int = quad(lambda s: np.exp(-s) / np.hypot(s, x), 0, np.inf)[0]
    f_int = quad(lambda s: x * np.exp(-s) / np.hypot(s, x)**3, 0, np.inf)[0]
    assert abs(g_int - G(x)) < 1e-7 and abs(f_int - F(x)) < 1e-7

# --- Vortex field: transform back to q space, flux, and limits ---
for q in (0.3, 1.0, 2.0):
    transform = quad(lambda x: (1 - x * G(x)) * j0(q * x), 0, 300, limit=600)[0]
    assert abs(transform - 1 / (1 + q)) < 2e-5
for x in (0.1, 1.0, 10.0):
    flux = quad(lambda t: 1 - t * G(t), 0, x)[0]
    assert abs(flux - (1 - x * F(x))) < 1e-7
assert abs(1e-3 * (1 / 1e-3 - G(1e-3)) - 1) < 0.01
assert abs(1e-3 * F(1e-3) - 1) < 0.01
assert abs(50**3 * (1 / 50 - G(50.0)) - 1) < 0.01
assert abs(50**2 * F(50.0) - 1) < 0.01

# --- Vortex current: its own loop potentials must obey London's equation ---
for r in (0.3, 1.0, 4.0):
    def integrand(s):
        a = np.exp(s)
        return F(a) / np.pi * loop_potential(r, a) * a
    A_loops = (quad(integrand, np.log(1e-7), np.log(r), limit=300)[0]
               + quad(integrand, np.log(r), np.log(1e4), limit=300)[0])
    A_london = 1 / (2 * np.pi * r) - F(r) / (2 * np.pi)
    assert abs(A_loops / A_london - 1) < 1e-4


# --- Disc of radius R in a uniform perpendicular field, no vortices ---
def disc_centre(R_over_P, n=500):
    """Central field / applied field, from the ring sum and from London."""
    P = 1 / R_over_P                    # disc radius is the unit of length
    h = 1 / n
    r = h * (np.arange(n) + 0.5)
    rows, cols = np.meshgrid(r, r, indexing="ij")
    off = ~np.eye(n, dtype=bool)
    M = np.zeros((n, n))
    M[off] = loop_potential(rows[off], cols[off]) * h
    M[~off] = h / (2 * np.pi) * (np.log(16 * r / h) - 1)   # flat ring on itself
    K = np.linalg.solve(P / 2 * np.eye(n) + M, -r / 2)
    i = n // 20
    return 1 + np.sum(K * h / (2 * r)), -P * K[i] / r[i]


weak = disc_centre(0.02)[0]
assert abs((1 - weak) / (0.02 / 2) - 1) < 0.02
for ratio in (0.1, 1.0, 10.0):
    ring_sum, london = disc_centre(ratio)
    assert abs(ring_sum / london - 1) < 0.03

# --- Worked example: rough values typical of a thin NbN film ---
nm, um = 1e-9, 1e-6
d, L, xi = 5 * nm, 400 * nm, 5 * nm
T, Tc = 4.2, 12.0
phi0 = const.h / (2 * const.e)
mu0 = const.mu_0
P = 2 * L**2 / d
print(f"film thickness d = {d/nm:.1f} nm")
print(f"London depth L (zero temperature) = {L/nm:.0f} nm")
print(f"coherence length = {xi/nm:.1f} nm")
print(f"temperature of use = {T:.1f} K, critical temperature = {Tc:.1f} K")
print(f"flux quantum = {phi0:.4e} Wb")
print(f"d/L = {d/L:.4f}")
print(f"Pearl length P = {P/um:.2f} um = {P/nm:.0f} nm")
print(f"P/L = {P/L:.1f}")
print(f"pattern period with half transmission = {2*np.pi*P/um:.1f} um")
for period in (10 * um, 2 * np.pi * P, 4000 * um):
    q = 2 * np.pi / period
    thin, full = thin_transmission(q, P), slab_transmission(q, d, L)
    assert abs(thin / full - 1) < 1e-4
    print(f"period {period/um:.1f} um: transmitted fraction thin {thin:.5f},"
          f" full slab {full:.5f}")
for r in (L, 1 * um, P, 10 * P):
    x = r / P
    field = phi0 / (2 * np.pi * P**2) * (1 / x - G(x))
    sheet = phi0 * F(x) / (np.pi * mu0 * P**2)
    print(f"vortex at r = {r/um:.2f} um: B_z = {field*1e6:.3e} uT,"
          f" K = {sheet:.3e} A/m, flux inside = {100*(1-x*F(x)):.3f} %")
for R in (5 * um, P, 10 * P):
    centre = disc_centre(R / P)[0]
    print(f"disc R = {R/um:.0f} um: R/P = {R/P:.4f},"
          f" central/applied field = {centre:.4f}")
    print(f"  one flux quantum through this disc: {phi0/(np.pi*R**2)*1e6:.3e} uT")
print(f"weak-screening estimate for R = 5 um: {1 - 5*um/(2*P):.4f}")

# --- Sizes of neglected effects ---
thickness_shift = np.sinh(d / L) / (d / L) - 1
temperature_factor = 1 / (1 - (T / Tc)**4)
core_flux = 1 - xi / P * F(xi / P)
pair_scale = phi0**2 / (np.pi * mu0 * P)
print(f"largest finite-thickness correction = {100*thickness_shift:.5f} %")
print(f"two-fluid rise of P at {T:.1f} K = {100*(temperature_factor-1):.2f} %")
print(f"two-fluid P at {T:.1f} K = {P*temperature_factor/um:.2f} um")
print(f"flux within one coherence length (sheet formula, order of magnitude only) = {100*core_flux:.5f} %")
print(f"vortex pair energy scale = {pair_scale/const.e*1e3:.1f} meV")
print(f"thermal energy kT = {const.k*T/const.e*1e3:.3f} meV")
print(f"pair energy scale / kT = {pair_scale/(const.k*T):.0f}")
print("tests ok")
```

Printed output:

```
film thickness d = 5.0 nm
London depth L (zero temperature) = 400 nm
coherence length = 5.0 nm
temperature of use = 4.2 K, critical temperature = 12.0 K
flux quantum = 2.0678e-15 Wb
d/L = 0.0125
Pearl length P = 64.00 um = 64000 nm
P/L = 160.0
pattern period with half transmission = 402.1 um
period 10.0 um: transmitted fraction thin 0.97574, full slab 0.97573
period 402.1 um: transmitted fraction thin 0.50000, full slab 0.49999
period 4000.0 um: transmitted fraction thin 0.09135, full slab 0.09135
vortex at r = 0.40 um: B_z = 1.244e+01 uT, K = 2.033e+01 A/m, flux inside = 0.614 %
vortex at r = 1.00 um: B_z = 4.798e+00 uT, K = 8.061e+00 A/m, flux inside = 1.504 %
vortex at r = 64.00 um: B_z = 1.972e-02 uT, K = 6.891e-02 A/m, flux inside = 46.114 %
vortex at r = 640.00 um: B_z = 7.440e-05 uT, K = 1.245e-03 A/m, flux inside = 90.265 %
disc R = 5 um: R/P = 0.0781, central/applied field = 0.9622
  one flux quantum through this disc: 2.633e+01 uT
disc R = 64 um: R/P = 1.0000, central/applied field = 0.6518
  one flux quantum through this disc: 1.607e-01 uT
disc R = 640 um: R/P = 10.0000, central/applied field = 0.1297
  one flux quantum through this disc: 1.607e-03 uT
weak-screening estimate for R = 5 um: 0.9609
largest finite-thickness correction = 0.00260 %
two-fluid rise of P at 4.2 K = 1.52 %
two-fluid P at 4.2 K = 64.98 um
flux within one coherence length (sheet formula, order of magnitude only) = 0.00781 %
vortex pair energy scale = 105.6 meV
thermal energy kT = 0.362 meV
pair energy scale / kT = 292
tests ok
```
